# MRMP2 as an Uncontracted Sum, Compared with CASPT2: a numerical check

```python
# Result under test: the MRMP2 energy is an uncontracted sum over external
# configurations I,  E2 = -sum_I <I|H|0>^2 / (E_I - E0),
# E_I = sum of orbital energies in I, E0 = the mean of that sum in |0>.
# CASPT2 instead uses the full Fock operator F in the space E_pq E_rs |0>.
# |0>: CASSCF(2,2) singlet; orbitals ordered core, active, virtual.
# Model: H = hopping + site energies + U sum n_up n_down
#            + sum_{i<j} V_ij (n_i - 1)(n_j - 1),  V_ij = U/(1+|i-j|).
# All energies are in units of the strong hopping t.
from itertools import combinations
from types import SimpleNamespace
import numpy as np
from scipy.linalg import eigh, expm, orth, solve
from scipy.optimize import minimize

STRONG, WEAK, U, RAISED, DIMER_HOP = 1.0, 0.7, 3.0, 0.3, 1.5


def site_model(hoppings, site_energies, fragment):
    """Hueckel part, one-electron matrix, interaction matrix, constant."""
    n = len(site_energies)
    hueckel = np.diag(np.array(site_energies, float))
    for i, hop in enumerate(hoppings):
        hueckel[i, i + 1] = hueckel[i + 1, i] = -hop
    V = np.array([[U / (1 + abs(i - j)) if fragment[i] == fragment[j] else 0.0
                   for j in range(n)] for i in range(n)])
    background = V.sum(axis=1) - np.diag(V)
    return hueckel, hueckel - np.diag(background), V, background.sum() / 2


def integrals(orb, h, V):
    n = orb.shape[1]
    pair = np.einsum('ip,iq->ipq', orb, orb).reshape(len(V), -1)
    return orb.T @ h @ orb, (pair.T @ V @ pair).reshape(n, n, n, n)


def fock_matrix(h, g, D):
    return (h + np.einsum('rs,pqrs->pq', D, g)
            - 0.5 * np.einsum('rs,prsq->pq', D, g))


def cas_singlet(orb, h, V, nc):
    """Lowest singlet of two electrons in two orbitals above the core."""
    hm, g = integrals(orb, h, V)
    hc = (hm + 2 * np.einsum('pqkk->pq', g[:, :, :nc, :nc])
          - np.einsum('pkkq->pq', g[:, :nc, :nc, :]))
    core_energy = np.trace((hm + hc)[:nc, :nc])
    a = slice(nc, nc + 2)
    one = np.eye(2)
    H4 = (np.kron(hc[a, a], one) + np.kron(one, hc[a, a])
          + g[a, a, a, a].transpose(0, 2, 1, 3).reshape(4, 4))
    r = np.sqrt(0.5)
    S = np.array([[1, 0, 0], [0, 0, r], [0, 0, r], [0, 1, 0]])
    w, v = eigh(S.T @ H4 @ S)
    return core_energy + w[0], (S @ v[:, 0]).reshape(2, 2)


def casscf(hueckel, h, V, nc):
    n = len(h)
    orb = eigh(hueckel)[1]
    block = [0] * nc + [1] * 2 + [2] * (n - nc - 2)
    pairs = [(p, q) for p in range(n) for q in range(p) if block[p] != block[q]]
    rows, cols = np.array(pairs).T

    def rotated(start, x):
        k = np.zeros((n, n))
        k[rows, cols] = x
        return start @ expm(k - k.T)

    for _ in range(3):
        start = orb
        best = minimize(lambda x: cas_singlet(rotated(start, x), h, V, nc)[0],
                        np.zeros(len(pairs)), method='BFGS', jac='3-point',
                        options={'gtol': 1e-8})
        orb = rotated(start, best.x)
    energy, C = cas_singlet(orb, h, V, nc)
    D = np.zeros((n, n))
    D[:nc, :nc] = 2 * np.eye(nc)
    D[nc:nc + 2, nc:nc + 2] = 2 * C @ C.T
    f = fock_matrix(*integrals(orb, h, V), D)
    for s in (slice(0, nc), slice(nc, nc + 2), slice(nc + 2, n)):
        orb[:, s] = orb[:, s] @ eigh(f[s, s])[1]
    return energy, orb


def generators(n, ne):
    """Spin-summed E_pq in all determinants with ne up and ne down spins."""
    strings = list(combinations(range(n), ne))
    index = {s: k for k, s in enumerate(strings)}
    ns = len(strings)
    e = np.zeros((n, n, ns, ns))
    occ = np.zeros((ns, n))
    for col, s in enumerate(strings):
        occ[col, list(s)] = 1
        for q in s:
            rest = [o for o in s if o != q]
            for p in range(n):
                if p not in rest:
                    new = sorted(rest + [p])
                    sign = (-1) ** (s.index(q) + new.index(p))
                    e[p, q, index[tuple(new)], col] = sign
    one = np.eye(ns)
    E = np.array([[np.kron(e[p, q], one) + np.kron(one, e[p, q])
                   for q in range(n)] for p in range(n)])
    return E, (occ[:, None, :] + occ[None, :, :]).reshape(-1, n)


def external_energy(basis, operator, e0, sigma):
    v = basis.T @ sigma
    M = basis.T @ operator @ basis - e0 * np.eye(basis.shape[1])
    return -v @ solve(M, v)


def analyse(model, nc):
    hueckel, h_site, V, constant = model
    n = len(h_site)
    e_scf, orb = casscf(hueckel, h_site, V, nc)
    h, g = integrals(orb, h_site, V)
    E, occ = generators(n, nc + 1)
    N = len(occ)
    h1 = h - 0.5 * np.einsum('prrq->pq', g)
    H = np.tensordot(h1, E, 2)
    gE = np.tensordot(g, E, 2)
    casimir = np.zeros((N, N))
    for p in range(n):
        for q in range(n):
            H += 0.5 * E[p, q] @ gE[p, q]
            casimir += E[p, q] @ E[q, p]
    del gE
    ne = 2 * nc + 2
    S2 = 0.5 * (ne * (n + 2 - ne / 2) * np.eye(N) - casimir)
    holes = 2 * nc - occ[:, :nc].sum(axis=1)
    parts = occ[:, nc + 2:].sum(axis=1)
    cas = (holes == 0) & (parts == 0)
    ext = ~cas & (holes <= 2) & (parts <= 2)
    ci = np.flatnonzero(cas)
    states = np.zeros((N, len(ci)))
    states[ci] = eigh((H + 10 * S2)[np.ix_(ci, ci)])[1]
    psi0 = states[:, 0]
    sigma = H @ psi0
    e_cas = psi0 @ sigma
    assert abs(e_cas - e_scf) < 1e-9
    D = np.einsum('i,pqij,j->pq', psi0, E, psi0, optimize=True)
    f = fock_matrix(h, g, D)
    eps = np.diag(f).copy()
    F = np.tensordot(f, E, 2)
    det_e = occ @ eps
    e0 = np.diag(D) @ eps
    assert abs(e0 - psi0 @ F @ psi0) < 1e-8
    psi1 = np.zeros(N)
    psi1[ext] = sigma[ext] / (e0 - det_e[ext])
    singles = np.einsum('rsij,j->irs', E, psi0).reshape(N, -1)
    raw = np.hstack([E[p, q] @ singles for p in range(n) for q in range(n)])
    raw[cas] = 0
    contracted = orth(raw, rcond=1e-9)
    e_caspt2 = external_energy(contracted, F, e0, sigma)
    return SimpleNamespace(**locals())


def derivative_energy(H, H0, psi0, e0):
    """Second-order energy from exact eigenvalues of H0 + x (H - H0)."""
    def branch(x):
        w, v = eigh(H0 + x * (H - H0))
        return w[np.argmax(abs(psi0 @ v))]

    def curvature(s):
        return (branch(s) + branch(-s) - 2 * e0) / (2 * s * s)
    return (4 * curvature(0.005) - curvature(0.01)) / 3


# ---------------- main system: six-site chain, six electrons ----------------
m = analyse(site_model([WEAK, STRONG, WEAK, STRONG, WEAK],
                       [RAISED, 0, 0, 0, 0, 0], [0] * 6), 2)
nc, n, N, H, F, E = m.nc, m.n, m.N, m.H, m.F, m.E
core, act, virt = slice(0, nc), slice(nc, nc + 2), slice(nc + 2, n)
e_mrmp2 = m.sigma @ m.psi1

# CASSCF stationarity, and which Fock couplings it removes
moved = np.einsum('pqij,j->pqi', E, m.psi0) @ m.sigma
gradient = 2 * (moved - moved.T)
residual = max(abs(gradient[core, act]).max(), abs(gradient[core, virt]).max(),
               abs(gradient[act, virt]).max())
assert residual < 1e-5
assert abs(m.f[core, virt]).max() < 1e-5
coupling_ca = abs(m.f[core, act]).max()
coupling_av = abs(m.f[act, virt]).max()

# H|0> stays in CAS + first-order space, has no other CAS state in it,
# and its external part is spanned by the contracted functions
assert np.allclose(m.sigma[m.cas], m.e_cas * m.psi0[m.cas], atol=1e-9)
assert abs(m.sigma[~m.cas & ~m.ext]).max() < 1e-10
external = np.where(m.cas, 0, m.sigma)
B = m.contracted
assert np.linalg.norm(external - B @ (B.T @ external)) < 1e-9
outside = np.linalg.norm(m.psi1 - B @ (B.T @ m.psi1))
assert outside > 1e-6
assert np.linalg.norm(m.S2 @ m.psi1) < 1e-8

# both second-order energies against derivatives of exact eigenvalues
Fd = np.diag(m.det_e)
H0_mr = np.diag(np.where(m.cas, 0, m.det_e))
for k in m.states.T:
    H0_mr += (k @ Fd @ k) * np.outer(k, k)
P0 = np.outer(m.psi0, m.psi0)
PK = m.states[:, 1:] @ m.states[:, 1:].T
PSD = B @ B.T
PX = np.eye(N) - P0 - PK - PSD
H0_pt = sum(P @ F @ P for P in (P0, PK, PSD, PX))
deriv_mr = derivative_energy(H, H0_mr, m.psi0, m.e0)
deriv_pt = derivative_energy(H, H0_pt, m.psi0, m.e0)
assert abs(deriv_mr - e_mrmp2) < 1e-6
assert abs(deriv_pt - m.e_caspt2) < 1e-6

# first-order function from excitation operators with orbital-energy gaps
gap = m.eps[:, None] - m.eps[None, :]
by_operators = np.zeros(N)
for b in m.ci:
    shift = m.det_e[b] - m.e0
    column = E[:, :, :, b]
    one_body = np.tensordot(m.h1 / (gap + shift), column, 2)
    coefficient = 0.5 * m.g / (gap[:, :, None, None] + gap + shift)
    inner = np.tensordot(coefficient, column, 2)
    two_body = sum(E[p, q] @ inner[p, q] for p in range(n) for q in range(n))
    by_operators -= m.psi0[b] * (one_body + two_body)
by_operators[m.cas] = 0
assert np.allclose(by_operators, m.psi1, atol=1e-9)

# four combinations of zeroth-order operator and first-order space
full_space = np.eye(N)[:, m.ext]
e_diag_con = external_energy(B, Fd, m.e0, m.sigma)
e_full_unc = external_energy(full_space, F, m.e0, m.sigma)
min_diag = (m.det_e[m.ext] - m.e0).min()
min_full = eigh(full_space.T @ F @ full_space, eigvals_only=True)[0] - m.e0
assert min_diag <= 0 or e_mrmp2 <= e_diag_con + 1e-10
assert min_full <= 0 or e_full_unc <= m.e_caspt2 + 1e-10

# energies and dimensions by number of core holes and virtual particles
table = []
for nh in range(3):
    for npart in range(3):
        rows = np.flatnonzero((m.holes == nh) & (m.parts == npart))
        if nh + npart == 0:
            continue
        spin = eigh(m.S2[np.ix_(rows, rows)], eigvals_only=True)
        part = np.zeros_like(m.raw)
        part[rows] = m.raw[rows]
        basis = orth(part, rcond=1e-9)
        table.append((nh, npart, len(rows), int((abs(spin) < 1e-6).sum()),
                      basis.shape[1], m.sigma[rows] @ m.psi1[rows],
                      external_energy(basis, Fd, m.e0, m.sigma)))
assert abs(sum(row[5] for row in table) - e_mrmp2) < 1e-10
assert abs(sum(row[6] for row in table) - e_diag_con) < 1e-9
assert sum(row[4] for row in table) == B.shape[1]

# closed formulas for two core electrons going to two virtual orbitals
weights = m.psi0[m.ci] ** 2
shifts = m.det_e[m.ci] - m.e0
G = m.g[virt, core, virt, core]
strength = G * (2 * G - G.transpose(0, 3, 2, 1))
pair_gap = gap[virt, core][:, :, None, None] + gap[virt, core]
pair_plain = -(strength / pair_gap).sum()
pair_spectator = -sum(w * (strength / (pair_gap + s)).sum()
                      for w, s in zip(weights, shifts))
assert abs(pair_spectator - table[-1][5]) < 1e-9
assert abs(pair_plain - table[-1][6]) < 1e-9
assert abs((e_diag_con - e_mrmp2) - (pair_plain - pair_spectator)) < 1e-8
e_fci = eigh(H + 10 * m.S2, eigvals_only=True, subset_by_index=[0, 0])[0]

# ------------- additivity: closed-shell dimer beside a CAS chain -------------
chain = analyse(site_model([WEAK, STRONG, WEAK], [RAISED, 0, 0, 0], [0] * 4), 1)
both = analyse(site_model([DIMER_HOP, 0, WEAK, STRONG, WEAK],
                          [0, 0, RAISED, 0, 0, 0], [0, 0, 1, 1, 1, 1]), 2)
hueckel2, h2, V2, const2 = site_model([DIMER_HOP], [0, 0], [0, 0])
hd, gd = integrals(eigh(hueckel2)[1], h2, V2)
fd = fock_matrix(hd, gd, np.diag([2.0, 0.0]))
dimer_gap = 2 * (fd[1, 1] - fd[0, 0])
dimer_mp2 = -gd[1, 0, 1, 0] ** 2 / dimer_gap
dimer_scf = 2 * hd[0, 0] + gd[0, 0, 0, 0]
assert abs(both.e_cas - chain.e_cas - dimer_scf) < 1e-8
chain_mr, both_mr = chain.sigma @ chain.psi1, both.sigma @ both.psi1
error_mr = both_mr - chain_mr - dimer_mp2
error_pt = both.e_caspt2 - chain.e_caspt2 - dimer_mp2
w4 = chain.psi0[chain.ci] ** 2
s4 = chain.det_e[chain.ci] - chain.e0
predicted = dimer_mp2 * ((w4 * dimer_gap / (dimer_gap + s4)).sum() - 1)
assert abs(error_mr - predicted) < 1e-6
assert abs(error_pt) < 1e-6
assert abs(error_mr) > 1e-5

# --------------------------------- output -----------------------------------
print("All energies in units of the strong hopping t")
print(f"strong, weak hopping: {STRONG:.2f}, {WEAK:.2f}; U: {U:.2f}")
print(f"site energy of site 1: {RAISED:.2f}; other sites: 0")
print("orbital energies (2 core, 2 active, 2 virtual):")
print("  " + "  ".join(f"{x:.5f}" for x in m.eps))
natural = eigh(m.D[act, act], eigvals_only=True)[::-1]
print(f"active natural occupations: {natural[0]:.5f}, {natural[1]:.5f}")
print("CAS determinants: active occupations, weight, E_A - E0")
for b, w, s in zip(m.ci, weights, shifts):
    print(f"  {m.occ[b, nc]:.0f} {m.occ[b, nc+1]:.0f}  {w:.5f}  {s:.5f}")
print(f"E0 (mean orbital-energy sum): {m.e0:.5f}")
print(f"largest |f| core-active: {coupling_ca:.5f}")
print(f"largest |f| active-virtual: {coupling_av:.5f}")
print(f"smallest E_I - E0: {min_diag:.5f}")
print(f"lowest eigenvalue of full F - E0, external: {min_full:.5f}")
print(f"CASSCF energy: {m.e_cas + m.constant:.6f}")
print(f"full CI energy: {e_fci + m.constant:.6f}")
print(f"full CI minus CASSCF: {e_fci - m.e_cas:.6f}")
print(f"E2 diagonal F, uncontracted (MRMP2): {e_mrmp2:.6f}")
print(f"E2 diagonal F, contracted: {e_diag_con:.6f}")
print(f"E2 full F, uncontracted: {e_full_unc:.6f}")
print(f"E2 full F, contracted (CASPT2): {m.e_caspt2:.6f}")
print(f"E2 from eigenvalue derivative, MRMP2: {deriv_mr:.6f}")
print(f"E2 from eigenvalue derivative, CASPT2: {deriv_pt:.6f}")
print(f"CASSCF+MRMP2 total: {m.e_cas + m.constant + e_mrmp2:.6f}")
print(f"CASSCF+CASPT2 total: {m.e_cas + m.constant + m.e_caspt2:.6f}")
print(f"norm of MRMP2 first-order function: {np.linalg.norm(m.psi1):.6f}")
print(f"norm of its part outside contracted space: {outside:.6f}")
print("holes particles determinants singlets contracted E2unc E2con (diag F)")
for row in table:
    print("  {} {} {:4d} {:4d} {:4d}  {:.6f}  {:.6f}".format(*row))
print(f"totals: {m.ext.sum()} determinants, {sum(r[3] for r in table)} singlets, "
      f"{B.shape[1]} contracted")
print(f"ij->ab energy, spectator denominators: {pair_spectator:.6f}")
print(f"ij->ab energy, plain denominators: {pair_plain:.6f}")
print(f"Dimer (hopping {DIMER_HOP:.2f}) beside four-site chain:")
print(f"  dimer MP2: {dimer_mp2:.6f}; its denominator: {dimer_gap:.5f}")
print(f"  MRMP2 chain, both: {chain_mr:.6f}, {both_mr:.6f}")
print(f"  CASPT2 chain, both: {chain.e_caspt2:.6f}, {both.e_caspt2:.6f}")
print(f"  additivity error MRMP2: {error_mr:.6f}; predicted: {predicted:.6f}")
print(f"  additivity error CASPT2, magnitude: {abs(error_pt):.1e}")
print("all assertions hold")
```

Output:

```
All energies in units of the strong hopping t
strong, weak hopping: 1.00, 0.70; U: 3.00
site energy of site 1: 0.30; other sites: 0
orbital energies (2 core, 2 active, 2 virtual):
  -0.78848  -0.18704  1.11939  2.08198  3.28253  3.86037
active natural occupations: 1.59038, 0.40962
CAS determinants: active occupations, weight, E_A - E0
  2 0  0.78810  -0.39767
  1 1  0.00534  0.56492
  1 1  0.00534  0.56492
  0 2  0.20122  1.52751
E0 (mean orbital-energy sum): 0.68541
largest |f| core-active: 0.13564
largest |f| active-virtual: 0.15439
smallest E_I - E0: 1.76548
lowest eigenvalue of full F - E0, external: 1.71555
CASSCF energy: -3.059789
full CI energy: -3.380937
full CI minus CASSCF: -0.321148
E2 diagonal F, uncontracted (MRMP2): -0.188249
E2 diagonal F, contracted: -0.187687
E2 full F, uncontracted: -0.192907
E2 full F, contracted (CASPT2): -0.192420
E2 from eigenvalue derivative, MRMP2: -0.188249
E2 from eigenvalue derivative, CASPT2: -0.192420
CASSCF+MRMP2 total: -3.248038
CASSCF+CASPT2 total: -3.252209
norm of MRMP2 first-order function: 0.188256
norm of its part outside contracted space: 0.007946
holes particles determinants singlets contracted E2unc E2con (diag F)
  0 1    8    4    4  -0.000000  -0.000000
  0 2    4    3    3  -0.001977  -0.001977
  1 0    8    4    4  -0.000000  -0.000000
  1 1   40   16   16  -0.100281  -0.100281
  1 2   40   16   16  -0.008313  -0.008313
  2 0    4    3    3  -0.001201  -0.001201
  2 1   40   16   16  -0.008656  -0.008656
  2 2   88   37   10  -0.067822  -0.067260
totals: 232 determinants, 99 singlets, 72 contracted
ij->ab energy, spectator denominators: -0.067822
ij->ab energy, plain denominators: -0.067260
Dimer (hopping 1.50) beside four-site chain:
  dimer MP2: -0.062500; its denominator: 9.00000
  MRMP2 chain, both: -0.100960, -0.164095
  CASPT2 chain, both: -0.101440, -0.163940
  additivity error MRMP2: -0.000635; predicted: -0.000635
  additivity error CASPT2, magnitude: 4.9e-12
all assertions hold
```
